# Arrest of Square-Grain Growth by Densification Stress in a Clamped Film: test program

```python
"""
Result under test: square grains in a clamped film stop growing at
    1/L_stop = 1/L0 - gamma/(M*da**2), if the right side is positive.
L: grain side, L0: initial side, gamma: boundary energy per area,
da: excess width of a boundary, M = E/(1-nu): biaxial modulus.
Units: nm, GPa, J/m^2 (1 GPa nm = 1 J/m^2), unless SI is stated.
Tension is positive. Energies are per film volume.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_B, e as charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for a platinum film
young, poisson = 170.0, 0.38
M = young / (1 - poisson)
gamma = 0.8
da_wide, da_dense = 0.10, 0.03
L0, L0_coarse = 2.0, 20.0


def stop_size(L_start, g, da, modulus, stress0=0.0):
    """Derived stopping size; infinity means no arrest."""
    inverse = 1 / L_start - (g - stress0 * da) / (modulus * da**2)
    return 1 / inverse if inverse > 0 else np.inf


def film_strain(x, L_start, da, strain0=0.0):
    """Strain from conserved crystal length; x is 1/L."""
    crystal_length = 1 - da / L_start
    free_length = crystal_length + da * x
    return (1 + strain0) / free_length - 1


def film_energy(x, L_start, g, da, strain0=0.0):
    """Boundary plus elastic energy, both per clamped volume."""
    return 2 * g * x + M * film_strain(x, L_start, da, strain0)**2


def numerical_minimum(L_start, g, da, strain0=0.0):
    scale = g  # brings the energy to order one
    found = minimize_scalar(
        lambda x: film_energy(x, L_start, g, da, strain0) / scale,
        bounds=(1e-6, 1 / L_start), method="bounded",
        options={"xatol": 1e-10})
    return found.x


# Boundary length per area, counted on a periodic pixel map
for side in (4, 6, 12):
    pixels = 48
    index = np.arange(pixels) // side
    labels = index[:, None] * 1000 + index[None, :]
    edges = sum(np.count_nonzero(labels != np.roll(labels, 1, axis))
                for axis in (0, 1))
    assert abs(edges / pixels**2 - 2 / side) < 1e-12

# Elastic energy of a clamped film with a free top surface
E_s, nu_s, in_plane, normal = sp.symbols("E nu e n")
lame = E_s * nu_s / ((1 + nu_s) * (1 - 2 * nu_s))
shear = E_s / (2 * (1 + nu_s))
density = (lame * (2 * in_plane + normal)**2 / 2
           + shear * (2 * in_plane**2 + normal**2))
normal_free = sp.solve(sp.diff(density, normal), normal)[0]
relaxed = density.subs(normal, normal_free)
assert sp.simplify(relaxed - E_s / (1 - nu_s) * in_plane**2) == 0

# The finite-strain minimum tends to the derived one as strain -> 0.
# Scaling gamma by s^2 and da by s keeps the predicted size fixed.
L_stop = stop_size(L0, gamma, da_wide, M)
errors = []
for s in (1.0, 0.1, 0.01):
    x_min = numerical_minimum(L0, s**2 * gamma, s * da_wide)
    errors.append(abs(x_min - 1 / L_stop))
L_finite = 1 / numerical_minimum(L0, gamma, da_wide)
assert errors[2] * L_stop < 3e-3
assert abs(errors[1] / errors[2] - 10) < 0.6

# Energy released up to the stop, in the small-strain limit
s = 0.01
g_s, da_s = s**2 * gamma, s * da_wide
x_s = numerical_minimum(L0, g_s, da_s)
released_num = (film_energy(1 / L0, L0, g_s, da_s)
                - film_energy(x_s, L0, g_s, da_s)) / s**2
released = gamma**2 / (M * da_wide**2)
assert abs(released_num / released - 1) < 3e-3

# Thermal mismatch with silicon on heating: compressive initial stress
mismatch, heating = 6e-6, 300.0
stress_thermal = -M * mismatch * heating
L_thermal = stop_size(L0, gamma, da_wide, M, stress_thermal)
strain0_s = s * stress_thermal / M
x_thermal = numerical_minimum(L0, g_s, da_s, strain0_s)
assert abs(x_thermal * L_thermal - 1) < 3e-3
stress_at_stop = M * film_strain(x_thermal, L0, da_s, strain0_s) / s
assert abs(stress_at_stop / (gamma / da_wide) - 1) < 3e-3


# Driving force from a numerical derivative of the energy
def force(L, strain0=0.0):
    step = 1e-4 * L
    return -(film_energy(1 / (L + step), L0, g_s, da_s, strain0)
             - film_energy(1 / (L - step), L0, g_s, da_s, strain0)
             ) / (2 * step * s**2)


for L in (2.5, 3.5, 8.0):
    stress = stress_thermal + M * da_wide * (1 / L0 - 1 / L)
    expected = 2 / L**2 * (gamma - stress * da_wide)
    assert abs(force(L, strain0_s) / expected - 1) < 1e-2

# Growth down the energy slope comes to rest at the predicted size
growth = solve_ivp(lambda t, y: [force(y[0])], (0, 3000), [L0],
                   method="LSODA", rtol=1e-8, atol=1e-9)
assert growth.success
assert abs(growth.y[0, -1] / L_stop - 1) < 5e-3
assert np.all(np.diff(growth.y[0]) > -1e-6)

# Smallest excess width that gives arrest, tested on both sides
da_min = np.sqrt(gamma * L0 / M)
da_min_coarse = np.sqrt(gamma * L0_coarse / M)
for L_start, critical in ((L0, da_min), (L0_coarse, da_min_coarse)):
    for factor, arrested in ((0.98, False), (1.02, True)):
        width = s * factor * critical
        near = film_energy(1e-3 / L_start, L_start, g_s, width)
        far = film_energy(1e-6 / L_start, L_start, g_s, width)
        assert (far > near) == arrested

# Dense boundaries: energy falls at every size, stress has a ceiling
sizes = np.geomspace(L0, 1e5, 400)
assert np.all(np.diff(film_energy(1 / sizes, L0, gamma, da_dense)) < 0)
assert np.isinf(stop_size(L0, gamma, da_dense, M))
ceiling = M * da_dense / L0
ceiling_coarse = M * da_dense / L0_coarse
for L_start, limit in ((L0, ceiling), (L0_coarse, ceiling_coarse)):
    stress_far = M * film_strain(1e-9, L_start, da_dense)
    assert abs(stress_far / limit - 1) < 0.02  # finite-strain term

# Plastic flow: size at which a rough film flow stress is reached
flow_stress = 2.0
L_flow = 1 / (1 / L0 - flow_stress / (M * da_wide))
x_flow = brentq(lambda x: M * film_strain(x, L0, da_wide)
                - flow_stress, 1e-6, 1 / L0)
assert abs(x_flow * L_flow - 1) < 5e-3

# Softer film, because boundary cores fill much of the volume
core_width = 0.5
core_start = 1 - (1 - core_width / L0)**2
core_stop = 1 - (1 - core_width / L_stop)**2
softening = 0.20
L_soft = stop_size(L0, gamma, da_wide, (1 - softening) * M)

# Diffusive relaxation from the free surface, in SI units
thickness = 20.0
atom_volume = 0.015
delta_D0, barrier = 5e-15, 1.4  # m^3/s and eV, rough


def boundary_diffusion(T):
    return delta_D0 * np.exp(-barrier * charge / (k_B * T))


def relaxation_time(T):
    return (k_B * T * L_stop * 1e-9 * (thickness * 1e-9)**2
            / (3 * M * 1e9 * atom_volume * 1e-27
               * boundary_diffusion(T)))


# Stress profile for unit insertion rate, by finite differences
T_hot, T_room = 600.0, 300.0
nodes = 2000
dz = thickness * 1e-9 / nodes
source = k_B * T_hot / (boundary_diffusion(T_hot)
                        * atom_volume * 1e-27)
bands = np.zeros((3, nodes))
bands[0, 1:] = -1
bands[1] = 2
bands[2, :-1] = -1
bands[1, 0] = 3   # zero stress at the surface, half a cell away
bands[1, -1] = 1  # zero flux at the substrate
profile = solve_banded((1, 1), bands, np.full(nodes, source * dz**2))
tau_num = profile.mean() * L_stop * 1e-9 / (M * 1e9)
assert abs(tau_num / relaxation_time(T_hot) - 1) < 1e-4

strain_stop = da_wide * (1 / L0 - 1 / L_stop)
energy_start = 2 * gamma / L0
boundary_stop = 2 * gamma / L_stop
elastic_stop = M * strain_stop**2

print("PLATINUM FILM, ROUGH INPUTS")
print(f"Young modulus: {young:.0f} GPa")
print(f"Poisson ratio: {poisson:.2f}")
print(f"biaxial modulus M: {M:.1f} GPa")
print(f"boundary energy: {gamma:.2f} J/m^2")
print(f"excess width, wide boundary: {da_wide:.2f} nm")
print(f"excess width, dense boundary: {da_dense:.2f} nm")
print(f"initial size L0: {L0:.1f} nm")
print("ARREST, WIDE BOUNDARY")
print(f"1/L0: {1 / L0:.4f} 1/nm")
print(f"gamma/(M da^2): {gamma / (M * da_wide**2):.4f} 1/nm")
print(f"1/L_stop: {1 / L_stop:.4f} 1/nm")
print(f"L_stop: {L_stop:.2f} nm")
print(f"largest L0 with arrest: {M * da_wide**2 / gamma:.2f} nm")
print(f"strain at stop: {100 * strain_stop:.2f} percent")
print(f"stress at stop: {M * strain_stop:.2f} GPa")
print(f"energy density at start: {energy_start:.4f} GPa")
print(f"boundary part at stop: {boundary_stop:.4f} GPa")
print(f"elastic part at stop: {elastic_stop:.4f} GPa")
print(f"energy density released: {released:.4f} GPa")
print("CONDITION FOR ARREST")
print(f"least excess width, L0 = {L0:.0f} nm: {da_min:.4f} nm")
print(f"least excess width, L0 = {L0_coarse:.0f} nm: "
      f"{da_min_coarse:.4f} nm")
print(f"dense: gamma/(M da^2): {gamma / (M * da_dense**2):.3f} 1/nm")
print(f"dense: stress ceiling, L0 = {L0:.0f} nm: {ceiling:.2f} GPa")
print(f"dense: stress ceiling, L0 = {L0_coarse:.0f} nm: "
      f"{ceiling_coarse:.3f} GPa")
print("NEGLECTED EFFECTS, WIDE BOUNDARY")
print(f"L_stop at finite strain, energy per clamped volume: {L_finite:.2f} nm")
print(f"rough flow stress: {flow_stress:.1f} GPa")
print(f"size when flow stress is reached: {L_flow:.2f} nm")
print(f"assumed core width: {core_width:.1f} nm")
print(f"core volume share at L0: {100 * core_start:.0f} percent")
print(f"core volume share at stop: {100 * core_stop:.0f} percent")
print(f"assumed softening of M: {100 * softening:.0f} percent")
print(f"L_stop with softer film: {L_soft:.2f} nm")
print(f"thermal expansion mismatch: {mismatch:.1e} 1/K")
print(f"heating: {heating:.0f} K")
print(f"thermal stress: {stress_thermal:.2f} GPa")
print(f"L_stop with thermal stress: {L_thermal:.2f} nm")
print(f"film thickness: {thickness:.0f} nm")
print(f"atomic volume: {atom_volume:.3f} nm^3")
print(f"diffusion prefactor deltaD0: {delta_D0:.1e} m^3/s")
print(f"diffusion barrier: {barrier:.1f} eV")
for T in (T_room, T_hot):
    print(f"deltaD at {T:.0f} K: {boundary_diffusion(T):.1e} m^3/s")
    print(f"relaxation time at {T:.0f} K: {relaxation_time(T):.1e} s")
print("tests ok")
```

Running it gives:

```
PLATINUM FILM, ROUGH INPUTS
Young modulus: 170 GPa
Poisson ratio: 0.38
biaxial modulus M: 274.2 GPa
boundary energy: 0.80 J/m^2
excess width, wide boundary: 0.10 nm
excess width, dense boundary: 0.03 nm
initial size L0: 2.0 nm
ARREST, WIDE BOUNDARY
1/L0: 0.5000 1/nm
gamma/(M da^2): 0.2918 1/nm
1/L_stop: 0.2082 1/nm
L_stop: 4.80 nm
largest L0 with arrest: 3.43 nm
strain at stop: 2.92 percent
stress at stop: 8.00 GPa
energy density at start: 0.8000 GPa
boundary part at stop: 0.3332 GPa
elastic part at stop: 0.2334 GPa
energy density released: 0.2334 GPa
CONDITION FOR ARREST
least excess width, L0 = 2 nm: 0.0764 nm
least excess width, L0 = 20 nm: 0.2416 nm
dense: gamma/(M da^2): 3.242 1/nm
dense: stress ceiling, L0 = 2 nm: 4.11 GPa
dense: stress ceiling, L0 = 20 nm: 0.411 GPa
NEGLECTED EFFECTS, WIDE BOUNDARY
L_stop at finite strain, energy per clamped volume: 4.33 nm
rough flow stress: 2.0 GPa
size when flow stress is reached: 2.34 nm
assumed core width: 0.5 nm
core volume share at L0: 44 percent
core volume share at stop: 20 percent
assumed softening of M: 20 percent
L_stop with softer film: 7.39 nm
thermal expansion mismatch: 6.0e-06 1/K
heating: 300 K
thermal stress: -0.49 GPa
L_stop with thermal stress: 5.26 nm
film thickness: 20 nm
atomic volume: 0.015 nm^3
diffusion prefactor deltaD0: 5.0e-15 m^3/s
diffusion barrier: 1.4 eV
deltaD at 300 K: 1.5e-38 m^3/s
relaxation time at 300 K: 4.3e+10 s
deltaD at 600 K: 8.7e-27 m^3/s
relaxation time at 600 K: 1.5e-01 s
tests ok
```
